\section*{Why the Repulsion Energy of a Silicon Dangling Bond Is Small}

\section{The result and its standing}

Putting a second electron into a dangling bond costs more than putting in the first. The difference is the repulsion energy $U$. For the free radical SiH$_3$, a molecular stand-in for a silicon atom with one broken bond, it is about $6.7$ eV. In silicon, polarisation of the surrounding crystal removes most of it. The simplest estimate places the bond in a spherical cavity of radius $R$ in a medium of relative permittivity $\varepsilon$:
\begin{equation}
U=I-A-\frac{1}{R}\left(1-\frac{1}{\varepsilon}\right).
\label{eq:main}
\end{equation}
Here $I$ and $A$ are the ionisation energy and electron affinity of the free radical. The algebra is in atomic units, in which $e=\hbar=m_e=4\pi\varepsilon_0=1$. For numbers, the Coulomb energy $1/R$ becomes $C/R$ with $C=14.3996$ eV\,\AA.

With the rough inputs $I=8.1$ eV and $A=1.4$ eV, and with $R=2.1$ \AA\ (0.21 nm) and $\varepsilon=11.7$, the result is $U=0.43$ eV. The large reduction is the sound part of this estimate. The last few tenths of an electronvolt are not, because they are a small difference between large terms and $R$ is a chosen parameter.

\section{What \texorpdfstring{$U$}{U} measures}

Let $E_+$, $E_0$ and $E_-$ be the total energies of the bond with zero, one and two electrons. Moving an electron from one neutral bond to another, far away, costs
\begin{equation}
U=E_++E_--2E_0=(E_+-E_0)-(E_0-E_-)=I-A .
\label{eq:def}
\end{equation}
For the free radical this gives $U_0=8.1-1.4=6.7$ eV.

In a solid, the bond exchanges electrons with a reservoir at Fermi level $\mu$, measured from vacuum. Let $I_s$ and $A_s$ be the ionisation energy and affinity in the solid. Relative to the neutral bond, the positive state has energy $I_s+\mu$, since the electron goes to the reservoir. The negative state has energy $-A_s-\mu$. The neutral state is lowest when both are positive:
\begin{equation}
-I_s<\mu<-A_s .
\end{equation}
The width of this window is $I_s-A_s=U$. Its edges are the two charge-transition levels, $(+/0)$ and $(0/-)$. A positive $U$ therefore gives a range of Fermi level in which the bond is neutral and carries an unpaired spin.

\section{How the crystal lowers the cost}

Take a charge $q=\pm1$, spherically distributed inside the cavity, and a linear medium outside. Gauss's law fixes the displacement at $D=q/r^2$, and the field outside is $q/(\varepsilon r^2)$. The energy density is $ED/8\pi$, so the energy outside the cavity is
\begin{equation}
W(\varepsilon)=\int_R^\infty \frac{1}{8\pi}\,\frac{q^2}{\varepsilon r^4}\,4\pi r^2\,dr
=\frac{q^2}{2\varepsilon}\int_R^\infty\frac{dr}{r^2}
=\frac{1}{2\varepsilon R}.
\end{equation}
The field inside is the same as in vacuum. The energy gained by placing the charged bond in the medium is therefore
\begin{equation}
P=W(1)-W(\varepsilon)=\frac{1}{2R}\left(1-\frac1\varepsilon\right).
\label{eq:born}
\end{equation}
It is quadratic in $q$, and so, as long as the charge lies inside the cavity, it is equal for the two signs of charge. The neutral bond is assigned no polarisation energy. Both charged states are lowered:
\begin{align}
I_s&=(E_+-P)-E_0=I-P,\\
A_s&=E_0-(E_--P)=A+P,\\
U&=I_s-A_s=I-A-2P .
\end{align}
Inserting Eq.~\eqref{eq:born} gives Eq.~\eqref{eq:main}. The factor two appears because the electron transfer creates two charged bonds.

For the chosen inputs,
\begin{align}
P&=\frac{14.3996}{2\times2.1}\left(1-\frac1{11.7}\right)\ \text{eV}=3.1355\ \text{eV},\\
U&=6.70-6.271=0.429\ \text{eV}.
\end{align}
Polarisation removes 94\% of $U_0$. A numerical solution of Poisson's equation for a point charge at the cavity centre also gives $P=3.1355$ eV. The charge of real SiH$_3$ ions does not fit inside this cavity. In Hartree--Fock densities (aug-cc-pVDZ, radical geometry), roughly a quarter of the removed charge and over half of the added charge lie beyond 2.1 \AA. With these frozen, spherically averaged charges, $P$ falls to about 2.9 eV for the cation and 2.4 eV for the anion, and $U$ rises to about 1.4 eV. The equal $P$ for both signs is a property of the model, not of the molecule.

\section{Why so little is left}

Equation~\eqref{eq:main} can be regrouped as
\begin{equation}
U=\left(U_0-\frac1R\right)+\frac{1}{\varepsilon R}.
\label{eq:split}
\end{equation}
The bracket is the value $U$ would take if the medium screened perfectly, $\varepsilon\to\infty$. The last term is the screened field energy of the two charged bonds. To see when the bracket vanishes, treat the free radical as a conducting sphere of radius $R_c$. Its energy at charge $q$ is
\begin{equation}
E(q)=E_0+\chi q+\frac{q^2}{2R_c},
\end{equation}
where $\chi$ is a constant. Then $I=\chi+1/(2R_c)$ and $A=\chi-1/(2R_c)$, so $U_0=1/R_c$. For SiH$_3$ this capacitance radius is $14.3996/6.7=2.149$ \AA, close to the chosen cavity radius. If $R=R_c$, the bracket is zero and
\begin{equation}
U=\frac{1}{\varepsilon R_c}=\frac{U_0}{\varepsilon}=0.573\ \text{eV}.
\end{equation}
Within this conducting-sphere model, $U$ is small because all the charging energy is field energy outside the sphere, where silicon divides it by 11.7. The value of $R_c$ is a restatement of $U_0$ as a length. It does not independently confirm the cavity radius.

The limits of Eq.~\eqref{eq:main} show the role of the medium. With $R$, $I$ and $A$ held fixed, $U$ is 6.70 eV at $\varepsilon=1$, 3.27 eV at $\varepsilon=2$, 1.60 eV at $\varepsilon=3.9$ and 0.43 eV at $\varepsilon=11.7$. As $\varepsilon\to\infty$ it tends to $-0.157$ eV. This negative limit arises because $R$ is slightly smaller than $R_c$, so the cavity formula removes more field energy than the conducting-sphere picture contains. It is not evidence that a dangling bond attracts a second electron.

\section{How far the number can be trusted}

\subsection{Cavity radius}

At fixed $U_0$, differentiating Eq.~\eqref{eq:main} gives
\begin{equation}
\frac{dU}{dR}=\frac{1}{R^2}\left(1-\frac1\varepsilon\right)=2.99\ \text{eV/\AA}
\end{equation}
at $R=2.1$ \AA. An error of 0.1 \AA\ thus moves $U$ by about 0.3 eV. The estimate is 0.12 eV at 2.00 \AA, 0.71 eV at 2.20 \AA\ and 1.10 eV at 2.35 \AA. It vanishes at
\begin{equation}
R=\frac{1}{U_0}\left(1-\frac1\varepsilon\right)=1.966\ \text{\AA}.
\end{equation}
A radius adjusted to reproduce a measured $U$ therefore cannot be used to claim that the model predicts it.

\subsection{Incomplete screening at short range}

The permittivity 11.7 describes fields that vary slowly over atomic distances, and the cavity is of atomic size. To estimate the effect, spread the unit charge over a shell of radius $R$ and let the medium fill all space. For a constant $\varepsilon$ this changes nothing, since a shell has no field inside. The Fourier transform of the shell is $\sin(qR)/(qR)$, where $q$ now denotes wave number. Its polarisation energy is
\begin{equation}
P=\frac12\int\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}
\frac{\sin^2 qR}{q^2R^2}\left[1-\frac1{\varepsilon(q)}\right]
=\frac1\pi\int_0^\infty\! dq\,\frac{\sin^2 qR}{q^2R^2}
\left[1-\frac1{\varepsilon(q)}\right].
\end{equation}
A simple interpolation between the static permittivity and Thomas--Fermi screening is
\begin{equation}
\varepsilon(q)=1+\left[\frac1{\varepsilon-1}+\frac{q^2}{k^2}\right]^{-1},
\qquad k^2=\frac{4}{\pi}(3\pi^2n)^{1/3}.
\end{equation}
Here $n=32/a^3$ is the valence-electron density, from eight atoms with four electrons each in a cube of side $a=5.43$ \AA. It follows that
\begin{equation}
1-\frac1{\varepsilon(q)}=\frac{1}{1+\dfrac{1}{\varepsilon-1}+\dfrac{q^2}{k^2}}
=\frac{k^2}{q^2+\kappa^2},\qquad
\kappa^2=\frac{\varepsilon k^2}{\varepsilon-1}.
\end{equation}
Partial fractions separate the integral:
\begin{equation}
\frac{1}{q^2(q^2+\kappa^2)}=\frac1{\kappa^2}
\left(\frac1{q^2}-\frac1{q^2+\kappa^2}\right).
\end{equation}
The two standard integrals needed are
\begin{equation}
\int_0^\infty\!\frac{\sin^2qR}{q^2}\,dq=\frac{\pi R}{2},\qquad
\int_0^\infty\!\frac{\sin^2qR}{q^2+\kappa^2}\,dq
=\frac{\pi}{4\kappa}\left(1-e^{-2\kappa R}\right).
\end{equation}
Since $k^2/\kappa^2=1-1/\varepsilon$, the result is
\begin{equation}
P=\left(1-\frac1\varepsilon\right)
\left[\frac1{2R}-\frac{1-e^{-2\kappa R}}{4\kappa R^2}\right].
\end{equation}
For $\kappa R\to\infty$ the second term is negligible beside the first, and the Born energy returns. Here $\kappa=2.181$ \AA$^{-1}$, which gives $P=2.793$ eV and $U=1.11$ eV. Reducing $P$ by about 11\% more than doubles $U$. The size of this correction depends on the interpolation chosen for $\varepsilon(q)$, so 1.11 eV shows the sensitivity and is not a refined prediction.

\subsection{The oxide boundary}

Let a conducting sphere be centred on a flat boundary between silicon, $\varepsilon_1=11.7$, and SiO$_2$, $\varepsilon_2=3.9$. Try the potential $\phi=c/r$ outside the sphere. It is continuous, and its field lies along the boundary, so the normal displacement is zero on both sides. For unit charge, the flux through the two hemispheres must satisfy
\begin{equation}
2\pi c\,\varepsilon_1+2\pi c\,\varepsilon_2=4\pi
\quad\Longrightarrow\quad
c=\frac{2}{\varepsilon_1+\varepsilon_2}=\frac1{\bar\varepsilon},
\qquad \bar\varepsilon=7.8 .
\end{equation}
The mean permittivity replaces $\varepsilon$ in Eq.~\eqref{eq:main}, and $U=0.72$ eV. An empty cavity with a point charge at its centre is a different problem, because charge cannot move over its surface to favour the silicon side. Its numerical solution gives $U=0.83$ eV. In this model the less polarisable oxide therefore raises $U$ by 0.3 to 0.4 eV.

\subsection{Relaxation of the atoms}

The values of $I$ and $A$ used above are adiabatic: each charge state has its own relaxed geometry. In Hartree--Fock geometries the cation is flat, with its Si--H bonds at $90^\circ$ to the threefold axis. The angle is $72.2^\circ$ in the radical and $58.4^\circ$ in the anion. Coupled-cluster calculations with single and double excitations (CCSD, aug-cc-pVDZ basis, frozen core) give adiabatic values $I=7.97$ eV and $A=1.18$ eV. Their difference, 6.79 eV, supports the input $U_0$. These calculations omit triple excitations and zero-point energy, and the basis is small. Adding perturbative triples and an MP2 estimate of the aug-cc-pVTZ basis raises $I$ by about 0.09 eV and $A$ by about 0.14 eV, which lowers the difference to about 6.73 eV.

With both ions held at the radical's geometry, the same method gives $I=8.73$ eV and $A=0.72$ eV. Clamping therefore raises $I-A$ by 1.22 eV. Triples and the larger basis raise these vertical values by about 0.08 and 0.16 eV but change the clamping shift by only about 0.02 eV. Added to the original cavity estimate, this gives $U=1.65$ eV. A silicon atom tied to the crystal by three back bonds is neither free to relax like SiH$_3$ nor rigidly clamped. The SiH$_3$ calculation does not give the correction for that case.

\section{Comparison with real interfaces and use in practice}

Dangling bonds at the Si/SiO$_2$ interface are known as $P_b$ centres. Electrical measurements place their two levels very roughly 0.3 and 0.8 eV above the valence-band edge, so $U$ is roughly half an electronvolt. With a rough silicon affinity of 4.05 eV and gap of 1.12 eV, the bulk cavity model places the levels about 0.2 and 0.6 eV above the valence-band edge. Both lie in the gap for the chosen inputs, but with $R=2.35$ \AA, or with the short-range correction, the lower level falls below the valence-band edge. These positions also omit the surface dipole and should not be used for alignment. The three corrections above, taken one at a time, raise $U$ from 0.43 eV to 1.11, 0.72--0.83 and 1.65 eV. They need not add, but each is comparable with the original result or larger. The closeness of 0.43 eV to the measured size may therefore owe something to the choice of $R$ or to omitted effects of opposite sign. Spreading of the orbital onto neighbouring silicon atoms, which SiH$_3$ cannot represent, is a plausible candidate.

For device work, a dangling bond is one amphoteric defect with two linked levels. Its empty, singly occupied and doubly occupied states have spin weights 1, 2 and 1. In equilibrium, when $U$ is much larger than $k_BT$, an independent donor and acceptor of equal density, with matching spin weights, give almost the same mean charge. The link still matters: it fixes the two densities to be equal, and out of equilibrium it excludes an empty donor together with a filled acceptor, a combination that one bond cannot have. At the centre of the neutral window each charged state lies $U/2$ above the neutral one, so the charged fraction is
\begin{equation}
f=\frac{2e^{-U/2k_BT}}{2+2e^{-U/2k_BT}}
=\frac{1}{1+e^{U/2k_BT}} .
\end{equation}
For $U=0.429$ eV and $k_BT=0.0259$ eV (300 K), $f=2.5\times10^{-4}$. Even this reduced $U$ is large compared with the thermal energy, and the bond stays neutral and paramagnetic near mid-window. Towards either edge it charges, and it then shifts the threshold voltage and scatters carriers.

The levels and $U$ used in a device simulation should come from measurements on the relevant interface, or from a defect calculation that includes the lattice and the oxide. The cavity formula can give a rough estimate of how a change of surroundings acts on $U$, because $U_0$ cancels from the difference. For this, $R$ and the gas-phase inputs must be held fixed and the limits above kept in view. The estimate covers only the dielectric part of the change and fails where the host alters the bonding or the lattice relaxation. For $\varepsilon\approx7$ it gives about $+0.8$ eV, whereas the silicon dangling bond in silicon nitride is commonly reported to have a negative $U$. The numerical output lists the values behind these estimates.

\section*{Calculated quantities}
\begin{verbatim}
Input I, A of SiH3: 8.1, 1.4 eV
Gas-phase U = I - A: 6.70 eV
Cavity radius: 2.10 angstrom = 0.210 nm
Permittivity of Si, SiO2: 11.7, 3.9
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Coulomb energy C/R: 6.857 eV
Polarisation energy P, formula: 3.1355 eV
Polarisation energy P, Poisson solver: 3.1355 eV
Total polarisation energy 2P: 6.271 eV
U in silicon: 0.429 eV
Fraction of gas-phase U removed: 0.936
Neutral window from search: 0.4290 eV
Ionisation cost I-P in Si: 4.965 eV
Attachment yield A+P in Si: 4.535 eV
Input Si affinity, gap: 4.05, 1.12 eV
Level +/0 above valence edge: 0.205 eV
Level 0/- above valence edge: 0.635 eV
Thermal energy at 300 K: 0.0259 eV
Charged fraction at window centre: 2.49e-04
Capacitance radius of SiH3: 2.149 angstrom
U at capacitance radius: 0.573 eV
Radius at which U vanishes: 1.966 angstrom
Slope dU/dR: 2.986 eV/angstrom
U for R = 2.00 angstrom: 0.116 eV
U for R = 2.20 angstrom: 0.714 eV
U for R = 2.35 angstrom: 1.096 eV
U for permittivity 1.0: 6.700 eV
U for permittivity 2.0: 3.272 eV
U for permittivity 3.9: 1.601 eV
U for permittivity inf: -0.157 eV
Input Si lattice constant: 5.43 angstrom
Thomas-Fermi wave number k: 2.086 1/angstrom
Screening wave number kappa: 2.181 1/angstrom
P with short-range screening: 2.793 eV
U with short-range screening: 1.113 eV
Mean permittivity at interface: 7.80
U at interface, conducting sphere: 0.722 eV
U at interface, cavity solution: 0.83 eV
SiH3 radical: Si-H 1.482 angstrom, axis angle 72.2 deg
SiH3 cation: Si-H 1.461 angstrom, axis angle 90.0 deg
SiH3 anion: Si-H 1.549 angstrom, axis angle 58.4 deg
CCSD adiabatic I, A: 7.97, 1.18 eV
CCSD adiabatic I - A: 6.79 eV
CCSD vertical I, A: 8.73, 0.72 eV
Rise of I - A on clamping the ions: 1.22 eV
U in silicon with clamped ions: 1.65 eV
\end{verbatim}
